\section*{Does a measured breakdown activation energy identify one bond?}

\section*{Question}

Suppose I stress a porous SiCOH interlayer dielectric between copper lines at a fixed field of 4 MV/cm. I measure the breakdown life at five temperatures from 125 to 225~$^\circ$C, with 20 devices at each. A plot of $\ln t$ against $1/T$ looks straight, and its slope gives an activation energy of 0.84~eV.

May I conclude that breakdown is controlled by a bond whose barrier, lowered by the field, is 0.84~eV? If several processes were at work, would the plot not show a clear kink? And may I use the same slope to predict the life at 80~$^\circ$C?

\section*{Answer}

The slope does not justify that assignment. One process with a barrier of 0.84~eV would produce it, but so would two processes acting together, neither of which has that barrier. To see what the slope measures, start from the accumulation of damage.

\subsection*{From damage to lifetime}

Let $D$ be the damage, scaled so that the dielectric fails at $D=1$. Channel $i$ draws on a pool of precursors that could supply total damage $M_i$. Its initial damage rate is
\begin{equation}
r_i=\nu_i e^{-\beta E_i},\qquad \beta=\frac{1}{k_BT},
\end{equation}
where $E_i$ is the barrier at the applied field and $\nu_i$ an effective prefactor. Each precursor reacts with rate $r_i/M_i$, independently of the other channels, so
\begin{equation}
\frac{dD_i}{dt}=\frac{r_i}{M_i}(M_i-D_i),\qquad
D_i=M_i\left(1-e^{-r_it/M_i}\right).
\end{equation}
If few precursors are used before failure, $r_it\ll M_i$ and the exponential may be expanded to first order, which gives $D_i=r_it$. The failure condition $\sum_iD_i=1$ then becomes
\begin{equation}
t=\frac1R,\qquad R=\sum_i r_i .
\label{life}
\end{equation}
This is what ``parallel'' means here: all channels contribute to the same damage, and their rates add. I also assume that $\nu_i$, $E_i$ and the failure threshold do not depend on temperature, and that the field is held fixed.

\subsection*{What the slope measures}

The apparent activation energy is the slope of $\ln t$ against $\beta$. Since $\ln t=-\ln R$ and $dr_i/d\beta=-E_ir_i$,
\begin{equation}
E_{\rm app}=\frac{d\ln t}{d\beta}
=-\frac1R\sum_i\frac{dr_i}{d\beta}
=\sum_iw_iE_i,\qquad w_i=\frac{r_i}{R}.
\label{mean}
\end{equation}
It is an average of the barriers, weighted by each channel's share of the damage rate. These are not shares of the bonds present: a rare bond that breaks quickly can carry most of the weight.

The weights themselves depend on temperature. Differentiating $w_i=r_i/R$ and using $dR/d\beta=-RE_{\rm app}$,
\begin{equation}
\frac{dw_i}{d\beta}=\frac{-E_ir_i}{R}+\frac{r_iE_{\rm app}}{R}
=w_i(E_{\rm app}-E_i).
\end{equation}
Therefore
\begin{align}
\frac{dE_{\rm app}}{d\beta}
&=\sum_iE_iw_i(E_{\rm app}-E_i)\nonumber\\
&=E_{\rm app}^2-\sum_iw_iE_i^2
=-\mathrm{Var}_w(E).
\end{align}
With $d\beta/dT=-1/(k_BT^2)$ the two minus signs cancel:
\begin{equation}
\frac{dE_{\rm app}}{dT}=\frac{\mathrm{Var}_w(E)}{k_BT^2}\ge0.
\label{shift}
\end{equation}
Heating favours the channels with high barriers, so the average moves up. In this model it stays constant if all active channels have the same barrier, and otherwise it rises. Even a constant value would not prove that one kind of bond is involved, because different bonds can have equal barriers.

The opposite case is one kind of bond in a disordered solid. Let its barriers have a Gaussian distribution of mean $E_0$ and standard deviation $\sigma$, with a common prefactor. Completing the square in the exponent,
\begin{equation}
-\frac{(E-E_0)^2}{2\sigma^2}-\beta E
=-\frac{(E-E_0+\beta\sigma^2)^2}{2\sigma^2}-\beta E_0+\frac{\beta^2\sigma^2}{2}.
\end{equation}
Integration over $E$ gives $\ln R=\text{const}-\beta E_0+\beta^2\sigma^2/2$, and hence $E_{\rm app}=E_0-\beta\sigma^2$. The slope lies below the mean barrier of the one bond present. This holds under two conditions. First, $E_0-\beta\sigma^2$ must be several $\sigma$ above zero, so that the unphysical negative tail of the Gaussian does not matter. Second, the precursors that carry the rate, with barriers within a few $\sigma$ of $E_0-\beta\sigma^2$, must not be used up before failure. The lowest of these barriers are the first to go, so a broad distribution requires a very large pool.

\subsection*{Two channels: why there is no kink}

Call the barriers $E_A<E_B$, let $\Delta E=E_B-E_A$, and let the two rates be equal at $\beta_x$. Then $r_A/r_B=e^{\Delta E(\beta-\beta_x)}$ and
\begin{equation}
w_B=\frac{1}{1+e^{\Delta E(\beta-\beta_x)}},\qquad
E_{\rm app}=E_A+w_B\,\Delta E .
\label{two}
\end{equation}
The share $w_B$ is 10\,\% when the exponential equals 9, and 90\,\% when it equals $1/9$. The crossover between these points has width $2\ln9/\Delta E$ in $\beta$.

Take $E_A=0.60$~eV and $E_B=1.00$~eV at 4~MV/cm, with equal rates at 150~$^\circ$C and a life there of 10~h. Each rate is then half of $1/(36\,000~\mathrm{s})$. Multiplying by $e^{\beta E_i}$ with $\beta=27.42$~eV$^{-1}$ gives $\nu_A=1.9\times10^2$ and $\nu_B=1.1\times10^7$~s$^{-1}$. These prefactors are set by the chosen life, not derived from a mechanism. The prefactor per precursor is $\nu_i/M_i$, which for $M_i\gg1$ is smaller still and far below a vibration frequency of about $10^{13}$~s$^{-1}$. The two channels therefore illustrate the averaging; they do not describe single bonds that break by simple thermal activation at such a frequency.

At 175~$^\circ$C, $\beta=25.89$~eV$^{-1}$. The exponential in (\ref{two}) is $e^{0.4(25.89-27.42)}=0.54$, so $w_B=1/1.54=0.65$ and $E_{\rm app}=0.60+0.65\times0.40=0.86$~eV. The same steps give:
\begin{center}
\begin{tabular}{cccc}
$T$ ($^\circ$C) & life (h) & $w_B$ & $E_{\rm app}$ (eV)\\
80 & 469 & 0.10 & 0.64\\
125 & 37.4 & 0.33 & 0.73\\
150 & 10.0 & 0.50 & 0.80\\
175 & 2.81 & 0.65 & 0.86\\
200 & 0.84 & 0.76 & 0.90\\
225 & 0.27 & 0.84 & 0.94
\end{tabular}
\end{center}
At 150~$^\circ$C the apparent energy is 0.80~eV, and no channel has that barrier. The variance there is $(0.20~\mathrm{eV})^2=0.04$~eV$^2$, and (\ref{shift}) gives a rise of 2.6~meV/K.

The crossover width is $2\ln9/0.4=11.0$~eV$^{-1}$, which reaches from 79 to 256~$^\circ$C. Your test window covers 5.9~eV$^{-1}$, so it lies wholly inside the crossover. A kink would need a window much wider than the crossover.

\subsection*{What a fitted line gives}

Write $y=\ln t$. The slope between two temperatures is
\begin{equation}
\frac{y_2-y_1}{\beta_2-\beta_1}
=\frac{1}{\beta_2-\beta_1}\int_{\beta_1}^{\beta_2}E_{\rm app}\,d\beta ,
\end{equation}
the mean of $E_{\rm app}$ over the interval in $\beta$. For an unweighted least-squares line through $n$ points, the slope is $S_{\beta y}/S_{\beta\beta}$, with $S_{\beta y}=\sum_i(\beta_i-\bar\beta)(y_i-\bar y)$ and $S_{\beta\beta}$ defined likewise. Expanding the product over all pairs,
\begin{equation}
\sum_{i<j}(\beta_i-\beta_j)(y_i-y_j)
=n\sum_i\beta_iy_i-\sum_i\beta_i\sum_jy_j=nS_{\beta y}.
\end{equation}
The same identity with $y$ replaced by $\beta$ gives $nS_{\beta\beta}$. With $s_{ij}$ the slope between points $i$ and $j$,
\begin{equation}
\text{fitted slope}=\frac{\sum_{i<j}(\beta_i-\beta_j)^2s_{ij}}
{\sum_{i<j}(\beta_i-\beta_j)^2}.
\end{equation}
A fit is thus an average of averages, dominated by widely separated pairs. For the two-channel model it gives 0.843~eV, the value in your question, although the local slope runs from 0.73 to 0.94~eV within the window.

\subsection*{Can the data show the curvature?}

The largest deviation of the five model points from their fitted line is 0.077 in $\ln t$, or about 8\,\% in life. This has to be compared with sampling scatter.

Let lives at one temperature follow a Weibull law with survival probability $e^{-(t/\eta)^b}$, where $\eta$ takes the place of the model life and $b$ is known. With $N$ devices all run to failure, the maximum-likelihood estimate is $\hat\eta=(N^{-1}\sum_kt_k^b)^{1/b}$. Each $(t_k/\eta)^b$ is exponentially distributed with unit mean, so their sum $G$ has a gamma distribution of order $N$, and $\ln\hat\eta=\ln\eta+(\ln G-\ln N)/b$. From $\langle G^s\rangle=\Gamma(N+s)/\Gamma(N)$, the second derivative of $\ln\langle G^s\rangle$ at $s=0$ is the variance of $\ln G$. Hence
\begin{equation}
\mathrm{sd}(\ln\hat\eta)=\frac{\sqrt{\psi_1(N)}}{b},\qquad
\psi_1(N)=\frac{d^2\ln\Gamma(N)}{dN^2}.
\end{equation}
For $b=1.5$ and $N=20$ this is 0.15, twice the largest deviation from the line. The fitted slope itself then scatters by $0.15/\sqrt{S_{\beta\beta}}\approx0.03$~eV, with $S_{\beta\beta}=21.4$~eV$^{-2}$ for your five temperatures.

A test for straightness divides the summed squared residuals by this variance and compares the result with the 5\,\% limit of chi-square for $5-2=3$ degrees of freedom. Treating the errors as normal, it rejects the straight line in 11\,\% of experiments on the two-channel model. Simulated Weibull samples with the same settings also give 11\,\%. Since about 5\,\% would be rejected even if the line were true, passing this test says almost nothing about the number of channels. For a 90\,\% chance of detection, the same test would take about 306 devices per temperature. A one-sided test for concave curvature alone is more sensitive, but with 20 devices per temperature it too would miss the curvature in about three experiments out of four.

\subsection*{Extrapolation to 80~$^\circ$C}

Since $d^2y/d\beta^2=-\mathrm{Var}_w(E)$, the curve $y(\beta)$ is concave when the barriers differ. The residuals of a least-squares line have zero sum and zero sum when multiplied by $\beta_i$, so they are orthogonal to every linear function of $\beta$. If they changed sign at most once along the $\beta$ axis, one could choose a linear function with the same sign pattern, and its product with the residuals would have a positive sum, a contradiction. They therefore change sign at least twice. A strictly concave curve crosses a line at most twice, so the true curve lies below the line outside the two crossings, and hence everywhere outside the data.

Sampling scatter aside, a line fitted to hot data thus overestimates the life at lower temperature, for parallel channels with different barriers under the stated assumptions. In a single experiment, scatter can enlarge or reduce this error. It can also reverse it, but for the example here, with 20 devices per temperature, that is rare. Here the fitted line predicts about twice the model life of 469~h at 80~$^\circ$C, both at 4~MV/cm. The reason is visible in the table: the local slope has dropped to 0.64~eV, because channel A now does 90\,\% of the damage.

\subsection*{Changing the field}

Let each barrier fall linearly with field, $E_i=H_i-p_iF$. Then $\partial r_i/\partial F=\beta p_ir_i$, and the field acceleration is
\begin{equation}
\gamma=-\frac{\partial\ln t}{\partial F}=\beta\sum_iw_ip_i=\beta\langle p\rangle .
\end{equation}
It is a rate-weighted average too. For the apparent energy both the barriers and the weights change. By the same differentiation as before, $\partial w_i/\partial F=\beta w_i(p_i-\langle p\rangle)$, so
\begin{align}
\frac{\partial E_{\rm app}}{\partial F}
&=-\sum_iw_ip_i+\beta\sum_iw_i(p_i-\langle p\rangle)E_i\nonumber\\
&=-\langle p\rangle+\beta\,\mathrm{Cov}_w(p,E).
\label{field}
\end{align}
Choose $H_A=1.00$ and $H_B=1.60$~eV, with $p_A=1.0$ and $p_B=1.5~e\,$nm. At 4~MV/cm, which is 0.4~V/nm, these give the barriers used above. At 150~$^\circ$C, $\langle p\rangle=1.25~e\,$nm and $\gamma=3.4$~cm/MV. The second term in (\ref{field}) is $1.37~e\,$nm, slightly more than the first. The apparent energy therefore rises by 12~meV per MV/cm, although both barriers fall. This near balance does not hold across the test window: at 175~$^\circ$C and the same field the first term wins, and the apparent energy falls by 14~meV per MV/cm. A slope that does not decrease with field is thus no proof that the field leaves the barriers unchanged.

At 1~MV/cm and 150~$^\circ$C, the barriers are 0.90 and 1.45~eV. Channel B has lost more field assistance than channel A, 0.45 against 0.30~eV, and its share is down from 50 to 1.6\,\%. The apparent energy is 0.91~eV, close to the barrier of channel A. Here the slope does nearly identify one barrier: by (\ref{two}) the difference is $w_B\Delta E=0.016\times0.55=0.009$~eV. The process that matters at low field need not be the one that dominates a hot, high-field test.

\subsection*{Other meanings of ``several processes''}

Channels may instead race to separate failures, without sharing damage. If each has a Weibull survival $e^{-(r_it)^b}$ with the same $b$, the joint survival is their product, and any fixed quantile satisfies $t\propto(\sum_ir_i^b)^{-1/b}$. Differentiating,
\begin{equation}
E_{\rm app}=\frac{\sum_ir_i^bE_i}{\sum_ir_i^b}.
\end{equation}
The faster channel gets extra weight for $b>1$. At 200~$^\circ$C and $b=1.5$ the result is 0.94~eV, against 0.90~eV for shared damage.

If the processes must occur one after the other, times add: $t=\sum_i\tau_i$ with $\tau_i=1/r_i$. Since $d\tau_i/d\beta=+E_i\tau_i$, the weights are shares of time, $u_i=\tau_i/t$, and
\begin{equation}
E_{\rm app}=\sum_iu_iE_i,\qquad
\frac{dE_{\rm app}}{dT}=-\frac{\mathrm{Var}_u(E)}{k_BT^2}.
\end{equation}
The slow step now dominates, and the slope falls on heating. At 200~$^\circ$C the same two rates would give 0.70~eV. Within these models, the sign of the curvature separates parallel from sequential action, provided that no precursor pool runs low before failure and the data are good enough to show it.

\subsection*{How the example compares with real lines}

A spacing of 30~nm, fields of a few MV/cm and a field acceleration of a few cm/MV are roughly typical of tests on porous SiCOH; 225~$^\circ$C is on the hot side. The two channels are model choices, not identified reactions. Real lines do not have uniform spacing. At a fixed 12~V and 150~$^\circ$C, a gap narrower by 1~nm multiplies the life by 0.62, but moves $E_{\rm app}$ by about 1~meV, since the two terms in (\ref{field}) nearly cancel. Copper drift, moisture and changes of the failure criterion with temperature are left out and not sized here.

Other neglected effects act on the slope as follows.
\begin{itemize}
\item A prefactor proportional to $T$ adds $-\ln T$ to $\ln t$. As $\ln T=-\ln\beta+\text{const}$, the slope gains $1/\beta=k_BT$, or 36~meV at 150~$^\circ$C.
\item If the local field grows by a fraction $a$ per kelvin, the term $-\beta p_iF$ in the exponent of $t$ acquires a factor $1+a(T-T_0)$. With $dT/d\beta=-k_BT^2$, the slope at $T_0$ gains $aT_0\langle p\rangle F$. For $a=10^{-4}$~K$^{-1}$ and $T_0=150~^\circ$C this is 21~meV.
\item If the 225~$^\circ$C stage is really 2~K colder, the fitted slope drops by 11~meV.
\item Precursor pools of $M_i=10$ lengthen the life at 200~$^\circ$C by 3\,\% and lower the slope by 4~meV.
\item Uniform leakage $J$ heats the middle of the gap by $JFs^2/(8\kappa)$, with $s$ the spacing and the metal at fixed temperature. For $10^{-6}$~A/cm$^2$ and $\kappa=0.3$~W/(m\,K) this is about $10^{-9}$~K.
\end{itemize}
All these shifts are small beside the 200~meV between the apparent energy at 150~$^\circ$C and either barrier, but the first three, of 11 to 36~meV, are too large for a bond to be assigned from the second decimal.

For a life extrapolated to low field, the field law matters far more than the effects listed above. Suppose the barriers fall as $\sqrt F$, matched in value and slope at 4~MV/cm. Going down to 1~MV/cm then raises each barrier by $2p_i\sqrt{0.4}(\sqrt{0.4}-\sqrt{0.1})=0.4p_i$ instead of $0.3p_i$, with $F$ in V/nm. At 80~$^\circ$C the predicted life is 27 times longer than with the linear law.

\subsection*{What you may conclude}

Your 0.84~eV describes how life changes with temperature at 4~MV/cm between 125 and 225~$^\circ$C. To assign it to a bond you need separate evidence that one channel dominates there, such as a chemical change that alters the density of one precursor and scales the rate in proportion. That evidence counts only if the precursor feeds a single channel: two channels drawing on the same precursor would also scale in proportion. Even then, a spread of barriers puts the slope at $E_0-\beta\sigma^2$, below the mean barrier of the bond. In the example, even a perfect fit to the hot points overestimates the life at 80~$^\circ$C by a factor of about two; data taken closer to that temperature reduce this error. The numerical output below gives the values to more digits.

\section*{Computed values}
\begin{verbatim}
Zero-field barriers A, B: 1.00, 1.60 eV
Field coefficients A, B: 1.00, 1.50 e nm
Stress field: 4.0 MV/cm; spacing: 30 nm
Applied voltage: 12.0 V
Barriers at stress A, B: 0.60, 1.00 eV
Effective prefactors A, B: 1.944e+02, 1.129e+07 1/s
kB T at 150 C: 0.03646 eV
T (C) | beta (1/eV) | life (h) | share B | E_app (eV)
   80 | 32.860 | 468.5 | 0.1021 | 0.6408
  125 | 29.146 | 37.41 | 0.3343 | 0.7337
  150 | 27.424 | 10 | 0.5000 | 0.8000
  175 | 25.894 | 2.808 | 0.6484 | 0.8594
  200 | 24.526 | 0.8393 | 0.7612 | 0.9045
  225 | 23.295 | 0.2702 | 0.8391 | 0.9356
Energy variance at 150 C: 0.0400 eV^2
dE_app/dT at 150 C: 2.592 meV/K
Share B = 10 % at: 79.4 C
Share B = 90 % at: 256.0 C
10-90 % width in beta: 10.99 1/eV
Test window in beta: 5.85 1/eV
Two-point slope 125-225 C: 0.8427 eV
Fitted slope 125-225 C: 0.8431 eV
Largest residual in ln(life): 0.0770
Fitted life / model life at 80 C: 1.975
Weibull shape: 1.5; devices per T: 20
Scatter of ln(life) estimate: 0.1510
Chance to reject line, formula: 10.9 %
Chance to reject line, simulated: 10.7 %
Devices per T for 90 % chance: 306
Field acceleration at 150 C: 3.428 cm/MV
Mean field coefficient at 150 C: 1.250 e nm
beta Cov(p,E) at 150 C: 1.3712 e nm
dE_app/dF at 150 C: 12.12 meV per MV/cm
Low field: 1.0 MV/cm
Barriers at low field A, B: 0.90, 1.45 eV
Share B at low field, 150 C: 1.61 %
E_app at low field, 150 C: 0.9088 eV
Parallel damage E_app, 200 C: 0.9045 eV
Weibull race E_app, 200 C: 0.9402 eV
Sequential E_app, 200 C: 0.6955 eV
Shift, prefactor ~ T: 36.5 meV
Shift, local field +1e-04/K: 21.2 meV
Shift, spacing 1 nm smaller: 1.29 meV
Life factor, spacing 1 nm smaller: 0.620
Fit shift, 225 C stage 2 K too cold: -11.3 meV
Shift, pools of 10, 200 C: -3.98 meV
Life factor, pools of 10, 200 C: 1.0331
Leakage: 1e-06 A/cm2; conductivity: 0.3 W/(m K)
Leakage heating: 1.50e-09 K
Life ratio sqrt/linear law, 1 MV/cm, 80 C: 26.8
\end{verbatim}
